## Result

The electron-capture rate $\lambda$ of $^7$Be is proportional, to leading order, to the total electron density $\rho(0)$ at its nucleus. Let $x$ be the ratio of the 2s to the 1s density there, per electron, in the free atom. Let $k$ be the fractional increase of the 1s density when the 2s pair is taken away. Complete removal of that pair then changes the rate by

$$
\frac{\delta\lambda}{\lambda}=\frac{1+k}{1+x}-1\simeq -x+(x^2+k).
$$

The leading term is the lost 2s density. The bracket is the first correction: $x^2$ comes from dividing by the whole density instead of the 1s part, and $k$ is the response of the core. Hartree–Fock theory gives $x=3.31\%$ and a total change of $-2.91\%$.

A chemical bond rearranges the valence electrons without stripping them off, so the natural scale is about one percent. For isolated BeH$_2$, BeF$_2$ and BeCl$_2$ the calculated changes from the free atom lie between $-1.1\%$ and $-1.5\%$. The compounds differ among themselves by less, about $0.4\%$. "Order a percent" is thus a scale, not a value common to all pairs of substances.

Hartree atomic units are used, so densities are in bohr$^{-3}$. Nuclear energies are in eV and bond lengths in angstrom.

## From the capture rate to the density

Capture turns the Be nucleus into a Li nucleus, removes one electron and emits a neutrino. The transition is taken as allowed and the nucleus as a point, so the electron is removed at the origin. Let $|\Psi\rangle$ be the initial electronic state, $|f\rangle$ a state of the remaining electrons around the Li nucleus, and $\hat\psi_\sigma(0)$ the operator that removes an electron of spin $\sigma$ at the origin.

The nuclei are assumed unpolarized and uncorrelated with the electron spins. After averaging over nuclear orientations and summing over the final nuclear spin and the neutrino directions, no preferred axis remains. The factor multiplying the electronic amplitudes is a $2\times2$ matrix in electron spin; being invariant under rotations, it is a multiple of the unit matrix. Both spins therefore count equally. With oriented nuclei a term proportional to the electron spin density could appear as well. It would vanish for the closed shells treated below, but not for Be$^+$.

For one nuclear branch,

$$
\lambda=C\sum_{\sigma,f}q_f^2\,
|\langle f|\hat\psi_\sigma(0)|\Psi\rangle|^2 ,
$$

where $C$ contains the nuclear matrix element and $q_f$ is the neutrino energy. The factor $q_f^2$ is the phase space of a massless neutrino.

Let $Q$ be the energy available when electronic binding is left out, and let $W_f=E_f(\mathrm{Li})-E(\mathrm{Be})$ be the electronic energy that must be supplied. Neglecting nuclear recoil, energy conservation gives $q_f=Q-W_f$, hence

$$
q_f^2=Q^2\left(1-\frac{2W_f}{Q}+\frac{W_f^2}{Q^2}\right).
$$

**Leading order.** Since $W_f\ll Q$ for the states that carry the strength, $q_f^2$ is first replaced by $Q^2$. The states $|f\rangle$ form a complete set, $\sum_f|f\rangle\langle f|=1$, so

$$
\sum_f|\langle f|\hat\psi_\sigma(0)|\Psi\rangle|^2
=\langle\Psi|\hat\psi_\sigma^\dagger(0)\hat\psi_\sigma(0)|\Psi\rangle
=\rho_\sigma(0).
$$

Summing over spin gives $\lambda\simeq CQ^2\rho(0)$. No orbital picture has been used. The decay has two nuclear branches with different $C$ and $Q$, but both contain the same $\rho(0)$, so the fractional change of the total rate is $\delta\rho(0)/\rho(0)$.

**First correction in $1/Q$.** Define the mean electronic energy loss

$$
\overline W=\frac{1}{\rho(0)}\sum_{\sigma,f}W_f
|\langle f|\hat\psi_\sigma(0)|\Psi\rangle|^2 .
$$

Keeping the term linear in $W_f$ gives

$$
\lambda\simeq CQ^2\rho(0)\left(1-\frac{2\overline W}{Q}\right).
$$

Primes denote a second chemical state. Dividing the two rates and expanding the quotient to first order in $1/Q$,

$$
\frac{\lambda'}{\lambda}\simeq\frac{\rho'(0)}{\rho(0)}
\left[1-\frac{2(\overline W'-\overline W)}{Q}\right].
$$

Only the change of the mean loss enters at this order. For Be and Be$^{2+}$ the Hartree–Fock states give losses of 9.268 and 9.355 hartree, a difference of 2.35 eV. The softer branch has a neutrino energy of roughly $4\times10^5$ eV, so the correction has magnitude

$$
\frac{2\times2.35}{4\times10^5}\simeq1.2\times10^{-5}=0.0012\%.
$$

Its sign is negative for Be$^{2+}$, whose loss is larger. It is negligible beside the density change of $-2.91\%$. The harder branch has a larger $Q$ and a still smaller correction.

## Why the total is simpler than the K and L parts

The Li orbitals differ from the Be orbitals, which shifts strength between final states. Take the spin-up electrons of Be in 1s and 2s, with real orbital values $\psi_1$ and $\psi_2$ at the nucleus, both chosen positive. Removing a spin-up electron at the origin leaves

$$
\psi_1|2s\rangle-\psi_2|1s\rangle ,
$$

the minus sign coming from antisymmetry. To first order in the change of potential, and within the space of these two orbitals, the Li orbitals are

$$
|1s'\rangle=|1s\rangle+\eta|2s\rangle,\qquad
|2s'\rangle=|2s\rangle-\eta|1s\rangle .
$$

In L capture the remaining spin-up electron is in $1s'$; in K capture it is in $2s'$. Projection gives

$$
A_L=\eta\psi_1-\psi_2,\qquad A_K=\psi_1+\eta\psi_2 .
$$

The squares are

$$
A_L^2=\psi_2^2-2\eta\psi_1\psi_2+\eta^2\psi_1^2,\qquad
A_K^2=\psi_1^2+2\eta\psi_1\psi_2+\eta^2\psi_2^2 .
$$

The linear terms are opposite and cancel in the sum. Other orbitals enter the amplitudes at first order and hence the strengths at second order. The first correction to the separate channels is therefore absent from their total, as closure requires.

The sign of $\eta$ is estimated from the loss of one nuclear charge, which adds $+1/r$ to the potential. The repulsion of the captured electron also disappears; that part and the self-consistent response are left out of the formula below. Perturbation theory gives

$$
\eta=\frac{\langle2s|1/r|1s\rangle}{\varepsilon_{1s}-\varepsilon_{2s}} .
$$

The denominator is negative. The product of the two orbitals is positive inside the 2s node, at radius $r_0$, and negative outside. Orthogonality allows the constant $1/r_0$ to be subtracted from $1/r$ in the matrix element; the integrand is then nowhere negative, so the numerator is positive. Hence $\eta<0$: L capture is enhanced and K capture reduced.

In the model Li field of the program, the L/K ratio for the two unexcited channels is 14.56%, against the bare density ratio of 3.31%. This large redistribution does not alter the total: the explicit sum over daughter determinants returns 35.4076 bohr$^{-3}$, the density of the parent. Multiplying each orbital density by its own overlap correction and dropping the remaining final states would lose this property.

## The 2s share by hand

In a pure Coulomb field of charge $Z$, the 1s and 2s radial functions, scaled to unity at the origin, are $e^{-Zr}$ and $(1-Zr/2)e^{-Zr/2}$. With $\int_0^\infty r^n e^{-cr}dr=n!/c^{n+1}$, their norm integrals are

$$
\int_0^\infty r^2e^{-2Zr}dr=\frac{1}{4Z^3},
$$

$$
\int_0^\infty r^2\left(1-Zr+\frac{Z^2r^2}{4}\right)e^{-Zr}dr
=\frac{2-6+6}{Z^3}=\frac{2}{Z^3}.
$$

The normalized density at the origin is the inverse of the norm integral, so the 2s/1s ratio is $(1/4)/2=1/8$, or 12.5%. This is too large for Be, because the 1s pair screens the nucleus from most of the 2s orbital.

Slater functions include the screening:

$$
R_1=2a^{3/2}e^{-ar},\qquad
R_2=\frac{(2b)^{5/2}}{\sqrt{24}}\,r e^{-br}.
$$

Slater's rules give $a=4-0.30=3.70$ and $b=(4-0.35-2\times0.85)/2=0.975$. The function $R_2$ vanishes at the nucleus and has no node elsewhere. It is also not orthogonal to $R_1$. Their overlap is

$$
S=\int_0^\infty r^2R_1R_2\,dr
=\frac{2a^{3/2}(2b)^{5/2}}{\sqrt{24}}\frac{6}{(a+b)^4}=0.1938 .
$$

The normalized orthogonal 2s function is

$$
\widetilde R_2=\frac{R_2-SR_1}{\sqrt{1-S^2}},
$$

since the squared norm of the numerator is $1-2S^2+S^2=1-S^2$. At the origin $R_2=0$, and therefore

$$
x=\left|\frac{\widetilde R_2(0)}{R_1(0)}\right|^2
=\frac{S^2}{1-S^2}=S^2+S^4+\cdots .
$$

The leading term is 3.76% and the first correction 0.14%, which together give 3.90%. In this model the density of the 2s electron at the nucleus comes entirely from the admixture of 1s that orthogonality demands.

The expansion is in $S^2$. An expansion in $t=b/a$ would not serve. Collecting factors gives $S^2=192\,t^5/(1+t)^8\simeq192\,t^5(1-8t)$, and for $t\simeq0.26$ the correction $8t$ exceeds unity.

## Hartree–Fock values and the core response

For the closed-shell atom, $\rho(0)=2\psi_1^2+2\psi_2^2$. Hartree–Fock theory gives $\psi_1^2=17.1374$ and $\psi_2^2=0.5664$, so

$$
x=\frac{0.5664}{17.1374}=3.31\%.
$$

The hand estimate is high by about a fifth of this value.

In Be$^{2+}$ each 1s electron has density $\psi_1'^2=17.1887$ at the nucleus. Hence

$$
k=\frac{17.1887-17.1374}{17.1374}=0.30\%.
$$

The density of the ion is $2\psi_1^2(1+k)$ and that of the atom is $2\psi_1^2(1+x)$. Their quotient gives the opening formula. Expanding $1/(1+x)=1-x+x^2-\cdots$ and keeping terms of first order in $k$, but not the product $kx$, gives

$$
-3.31\%+(0.11\%+0.30\%)=-2.90\%.
$$

The unexpanded quotient is $-2.91\%$. Here $k$ is grouped with $x^2$ because it is numerically small; no power law linking it to $x$ has been derived.

The same change can be divided by the full atomic density. The lost pair contributes $-2(0.5664)/35.4076=-3.20\%$, and the core returns $2(0.0513)/35.4076=+0.29\%$.

The direct repulsion favours this positive response. If $q(r)$ is the number of 2s electrons within radius $r$, their potential energy $v(r)$ for another electron obeys $v'(r)=-q(r)/r^2\le0$, so it is highest at the centre. Removing it lowers the energy most near the nucleus and draws the 1s orbital inward. Exchange is not covered by this argument; the calculated $k$ includes it.

An independent Gaussian calculation gives a density 0.2% lower for the atom, but the same drop of $-2.91\%$. Coupled cluster with single and double excitations (CCSD), in the same Gaussian basis, gives $-2.76\%$. Correlation thus changes the drop by about 0.15 percentage points at this level, and the percent scale survives.

## One electron is not half a pair

If each 2s electron carried a fixed density, Be$^+$ would show half the drop of Be$^{2+}$. The calculated drops are $0.88\%$ and $2.91\%$, a fraction of 0.30. The Slater model shows why the first electron costs less.

With $a$ fixed, the 2s density per electron is proportional to $S^2/(1-S^2)$. Since $S^2\propto b^5/(a+b)^8$,

$$
\frac{d\ln S^2}{db}=\frac5b-\frac8{a+b}.
$$

Differentiating $\ln[S^2/(1-S^2)]=\ln S^2-\ln(1-S^2)$ multiplies this by $1+S^2/(1-S^2)=1/(1-S^2)$:

$$
\frac{d\ln x}{db}=\frac{1}{1-S^2}
\left(\frac5b-\frac8{a+b}\right)\simeq3.55 .
$$

When one 2s electron leaves, the other loses a screening of 0.35, so $b$ grows by $0.35/2=0.175$. To first order its density at the nucleus rises by the fraction $h=3.55\times0.175\simeq0.62$.

Let $d$ be the original density per 2s electron. The pair supplied $2d$ and the survivor supplies $(1+h)d$. The lost fraction of the pair density is

$$
\frac{2-(1+h)}{2}=\frac{1-h}{2}\simeq0.19 .
$$

The leading estimate is 0.5, the first correction takes it to 0.19, and the calculated value is 0.30. The correction has the right sign but overshoots. Stopping at first order is not the cause: evaluating $S^2/(1-S^2)$ directly at $b=1.15$ gives 6.83% against 3.90%, so $h\simeq0.75$ and the lost fraction is about 0.13, further from 0.30. The Slater model, which also leaves out the core response, gives the direction of the effect but not its size. Multiplying an assigned ionic charge by a fixed change per electron is therefore unreliable for Be.

## Actual bonds

In a molecule the valence electrons are shared and polarized, and ligand orbitals can contribute at the Be nucleus. The total density includes all of this without assigning a charge to Be.

The three linear molecules were treated by Hartree–Fock theory. Symmetric bond lengths were estimated with the cc-pVDZ basis from a parabola through three energies spaced by 0.08 Å. The values below are the lengths used; their third decimal is not that of the exact minimum. The densities were then calculated with a large uncontracted basis on Be and cc-pVDZ on the ligands. The reference is the free atom in the same Be basis, with $\rho(0)=35.3449$.

- **BeH$_2$**, bond length 1.343 Å: $\rho(0)=34.9688$, rate change $-1.06\%$.
- **BeF$_2$**, bond length 1.404 Å: $\rho(0)=34.8265$, rate change $-1.47\%$.
- **BeCl$_2$**, bond length 1.817 Å: $\rho(0)=34.8230$, rate change $-1.48\%$.

For BeF$_2$ the arithmetic is

$$
\frac{\delta\lambda}{\lambda}
=\frac{34.8265-35.3449}{35.3449}=-1.47\%.
$$

With cc-pVTZ on fluorine it becomes $-1.49\%$. This shift exceeds the difference between the fluoride and the chloride, so the calculation does not establish an order between those two. The hydride is separated from them by about 0.4%.

All three changes lie between zero and the value for Be$^{2+}$, and all are larger in magnitude than that for Be$^+$. This does not mean that Be has lost more than one electron in them: the preceding section shows that density at the nucleus does not count electrons, and a bond also changes the shape of the valence orbitals.

The half-life is $T=\ln2/\lambda$. With $\delta=\delta\lambda/\lambda$,

$$
\frac{\delta T}{T}=\frac1{1+\delta}-1=-\delta+\delta^2-\cdots .
$$

For BeF$_2$ this is $1.47\%+0.02\%=1.49\%$. On a half-life of roughly 53 days the increase is 0.79 days; for BeH$_2$ it is 0.57 days. These shifts are relative to free Be atoms. A comparison of two compounds involves the difference of their shifts.

## Where the estimate applies

The value for Be$^{2+}$ is the result of removing the whole valence pair from an isolated atom. It is a reference for the possible size of chemical effects, not a proven bound for every environment. Solids, solvents and vibrations are not included, and correlation was examined for the atom and the bare core, not for the molecules.

The treatment is nonrelativistic. Close to the nucleus the Coulomb potential dominates the orbital energies, so 1s and 2s have the same leading radial form there and differ in amplitude. Relativity and finite nuclear size then multiply both densities by nearly the same factor, which cancels in $\delta\rho(0)/\rho(0)$. This cancellation is an argument from the short-range equation and was not tested numerically.

The percent scale depends on an intact K shell. Each 1s electron supplies nearly half of $\rho(0)$, so ionization of that shell changes the rate by tens of percent, and a bare nucleus has no electron to capture. The proportionality to density can survive K-shell ionization, but the expansion about a nearly unchanged 1s pair cannot. The accompanying program checks the overlap formula, the closure sum, the atomic densities and the molecular scale numerically.

## Output of the numerical check

The program is published apart. Its output:

```
Slater exponent a of 1s: 3.700 bohr^-1
Slater exponent b of 2s: 0.975 bohr^-1
Slater overlap S: 0.1938
2s/1s density ratio, Slater estimate: 3.90 %
2s/1s density ratio, unscreened: 12.50 %
2s/1s density ratio, Hartree-Fock: 3.31 %
HF energy of Be, Slater basis: -14.57298 hartree
HF energy of Be, Gaussian basis: -14.57301 hartree
HF energy of Be2+, Slater basis: -13.61128 hartree
One 1s electron at nucleus in Be: 17.1374 bohr^-3
One 2s electron at nucleus in Be: 0.5664 bohr^-3
One 1s electron at nucleus in Be2+: 17.1887 bohr^-3
rho(0) of Be, Slater basis: 35.4076 bohr^-3
rho(0) of Be2+, Slater basis: 34.3775 bohr^-3
2s share of rho(0) in Be: 3.20 %
Core response on removing 2s pair: +0.29 %
Be to Be2+, Slater HF: -2.91 %
Closure sum over daughter states: 35.4076 bohr^-3
L/K ratio with daughter overlaps: 14.56 %
Mean electronic loss, Be: 9.268 hartree
Mean electronic loss, Be2+: 9.355 hartree
Change of mean loss: 2.35 eV
Rough neutrino energy used: 4.0e+05 eV
Rate effect of changed loss: 0.0012 %
rho(0) of Be, Gaussian HF: 35.3449 bohr^-3
rho(0) of Be+, Gaussian HF: 35.0324 bohr^-3
rho(0) of Be2+, Gaussian HF: 34.3159 bohr^-3
Be to Be+, Gaussian HF: -0.88 %
Be to Be2+, Gaussian HF: -2.91 %
rho(0) of Be, CCSD: 35.3235 bohr^-3
rho(0) of Be2+, CCSD: 34.3471 bohr^-3
Be to Be2+, CCSD: -2.76 %
Rough half-life used: 53 days
BeH2 bond length: 1.343 angstrom
BeH2 rho(0) at Be: 34.9688 bohr^-3
BeH2 rate change from free Be: -1.06 %
BeH2 half-life change: +0.57 days
BeF2 bond length: 1.404 angstrom
BeF2 rho(0) at Be: 34.8265 bohr^-3
BeF2 rate change from free Be: -1.47 %
BeF2 half-life change: +0.79 days
BeCl2 bond length: 1.817 angstrom
BeCl2 rho(0) at Be: 34.8230 bohr^-3
BeCl2 rate change from free Be: -1.48 %
BeCl2 half-life change: +0.79 days
BeF2 rate change, cc-pVTZ ligands: -1.49 %
Rate spread among the compounds: 0.42 %
no test failed
```
